# Analytical linearised Poisson–Boltzmann (ALPB) energy of charges in a sphere

## Model, conventions and result

The solute is a sphere of radius $A$ and relative permittivity $\epsilon_{\rm in}$, centred at the origin. It holds fixed point charges $q_i$ at positions $\mathbf r_i$ with $r_i<A$. The solvent fills the rest of space and has relative permittivity $\epsilon_{\rm out}>\epsilon_{\rm in}$. Both media are linear, local and isotropic, and the sharp interface between them carries no free charge.

The ionic strength is zero, so the screening term of the linearised Poisson–Boltzmann equation vanishes and the potential $\phi$ obeys Poisson's equation in each medium. At $r=A$ both $\phi$ and $\epsilon\,\partial_r\phi$ are continuous, and $\phi$ tends to zero at infinity. We use SI units and write

$$k=\frac1{4\pi\epsilon_0},\qquad \beta=\frac{\epsilon_{\rm in}}{\epsilon_{\rm out}},\qquad \Lambda=\frac k2\left(\frac1{\epsilon_{\rm in}}-\frac1{\epsilon_{\rm out}}\right),\qquad Q=\sum_i q_i ,$$

so that $0<\beta<1$ and $\Lambda>0$.

With the Coulomb sum $C(\mathbf r)=\sum_j q_j/|\mathbf r-\mathbf r_j|$, the reaction potential inside the sphere is $\phi_R=\phi-kC/\epsilon_{\rm in}$. It is linear in the charges, so raising them together from zero gives

$$\Delta G=\frac12\sum_i q_i\,\phi_R(\mathbf r_i). \tag{1}$$

This is the electrostatic free energy of changing the outer permittivity from $\epsilon_{\rm in}$ to $\epsilon_{\rm out}$ at fixed charges and cavity. The ALPB approximation to it is

$$\Delta G_\alpha=-\frac k2\left(\frac1{\epsilon_{\rm in}}-\frac1{\epsilon_{\rm out}}\right)\frac1{1+\alpha\beta}\sum_{i,j}q_iq_j\left(\frac1{f_{ij}}+\frac{\alpha\beta}A\right), \tag{2}$$

$$f_{ij}=\sqrt{|\mathbf r_i-\mathbf r_j|^2+R_iR_j},\qquad R_i=A-\frac{r_i^2}A , \tag{3}$$

where $\alpha$ is a pure number that each derivation fixes in its own way. The double sum runs over all ordered pairs and includes $i=j$, for which $f_{ii}$ equals the effective radius $R_i$. We call the case $\alpha=0$ the generalised Born form.

Both derivations meet the function

$$f(\mathbf r,\mathbf r')=\sqrt{A^2-2\,\mathbf r\cdot\mathbf r'+\frac{r^2r'^2}{A^2}} . \tag{4}$$

Multiplying out shows that $f^2=|\mathbf r-\mathbf r'|^2+(A-r^2/A)(A-r'^2/A)$, so $f(\mathbf r_i,\mathbf r_j)=f_{ij}$. Because $\sum_{i,j}q_iq_j=Q^2$, equation (2) can be rearranged to

$$\Delta G_\alpha=-\Lambda\left(\frac{Q^2}A+\frac S{1+\alpha\beta}\right),\qquad S=\sum_{i,j}\frac{q_iq_j}{f_{ij}}-\frac{Q^2}A . \tag{5}$$

The first term is the Born energy of the net charge and is free of $\alpha$. Deriving (5) is therefore the same as deriving (2).

## Route 1: summing the Kirkwood series

### Separation of variables

Take one charge $q_j$ and let $\theta$ be the angle between $\mathbf r$ and $\mathbf r_j$. For $r>r_j$ its Coulomb potential expands in the Legendre polynomials $P_n(\cos\theta)$ with radial factors $r_j^n/r^{n+1}$. The reaction potential is regular at the origin and the outer potential decays, so for $r_j<r<A$ and for $r>A$ respectively

$$\phi=\frac{kq_j}{\epsilon_{\rm in}}\sum_{n=0}^\infty\left(\frac{r_j^n}{r^{n+1}}+b_n\frac{r_j^nr^n}{A^{2n+1}}\right)P_n,\qquad \phi=\frac{kq_j}{\epsilon_{\rm in}}\sum_{n=0}^\infty c_n\frac{r_j^n}{r^{n+1}}P_n .$$

The $P_n$ are orthogonal, so the two interface conditions hold order by order:

$$1+b_n=c_n,\qquad \beta\,[\,nb_n-(n+1)\,]=-(n+1)\,c_n .$$

Eliminating $c_n$ gives $(n+1+\beta n)\,b_n=-(1-\beta)(n+1)$, that is

$$b_n=-(1-\beta)K_n,\qquad K_n=\frac1{1+\beta\,n/(n+1)} . \tag{6}$$

We call $K_n$ the Kirkwood factor. Superposing the reaction potentials of all charges in (1), with $k(1-\beta)/(2\epsilon_{\rm in})=\Lambda$, gives the Kirkwood series

$$\Delta G=-\Lambda\sum_{n=0}^\infty K_nE_n,\qquad E_n=\frac1A\sum_{i,j}q_iq_j\,t_{ij}^{\,n}P_n(\cos\theta_{ij}), \tag{7}$$

where $t_{ij}=r_ir_j/A^2$ and $\theta_{ij}$ is the angle between $\mathbf r_i$ and $\mathbf r_j$. A charge at the origin contributes to $E_0$ and to no higher order. The series converges absolutely because $t_{ij}<1$ and $|P_n|\le1$.

The monopole term is $E_0=Q^2/A$, with $K_0=1$. The addition theorem for orthonormal spherical harmonics $Y_{nm}$ turns each $E_n$ into a sum of squares:

$$E_n=\frac{4\pi}{(2n+1)A}\sum_{m=-n}^n\left|\sum_iq_i\left(\frac{r_i}A\right)^nY_{nm}(\hat{\mathbf r}_i)\right|^2\ge0 . \tag{8}$$

### One factor for all higher multipoles

The ratio $n/(n+1)$ is zero for the monopole, jumps to $1/2$ for the dipole and then rises towards 1. We keep the monopole term as it is and replace the ratio by a constant $\alpha$ for every $n\ge1$. All the higher Kirkwood factors then become $\kappa=1/(1+\alpha\beta)$, which comes out of the sum:

$$\Delta G_\alpha=-\Lambda\left(E_0+\kappa\sum_{n=1}^\infty E_n\right).$$

The remaining sum follows from the generating function of the Legendre polynomials, valid for $|t|<1$:

$$\sum_{n=0}^\infty t^nP_n(\cos\theta)=\frac1{\sqrt{1-2t\cos\theta+t^2}} .$$

At $t=t_{ij}$ and $\theta=\theta_{ij}$, comparison with (4) shows that the right side is $A/f_{ij}$. Hence

$$\sum_{n=1}^\infty E_n=\sum_{i,j}\frac{q_iq_j}{f_{ij}}-\frac{Q^2}A=S , \tag{9}$$

and inserting this gives (5), which completes the first derivation of (2).

### Error of the replacement

Subtracting (7) from (5) leaves

$$\Delta G_\alpha-\Delta G=-\Lambda\sum_{n=1}^\infty(\kappa-K_n)E_n . \tag{10}$$

Every $K_n$ with $n\ge1$ lies between $1/(1+\beta)$ and $1/(1+\beta/2)$, and so does $\kappa$ if $1/2\le\alpha\le1$. Since no $E_n$ is negative, the width of this interval bounds the error:

$$|\Delta G_\alpha-\Delta G|\le\frac{\beta\,\Lambda S}{(1+\beta)(2+\beta)},\qquad \tfrac12\le\alpha\le1 . \tag{11}$$

Formula (2) is therefore exact for a pure monopole, where $S=0$. It is also exact for any set of charges in the conductor limit $\beta\to0$, taken at fixed $\epsilon_{\rm in}$. The same two limits on $K_n$ give the bracket $\Delta G_{1/2}\le\Delta G\le\Delta G_1$.

### Least-squares choice of the constant

By (10), the error in the coefficient of a pair of charges is proportional to

$$\delta=\sum_{n=1}^\infty(\kappa-K_n)\,t^nP_n(\cos\theta).$$

To get one $\alpha$ for all solutes, we minimise the mean of $\delta^2$ over two independent, isotropically distributed positions. The angular mean of $P_nP_l$ is $1/(2n+1)$ for $l=n$ and zero otherwise, so

$$\langle\delta^2\rangle=\sum_{n=1}^\infty\omega_n(\kappa-K_n)^2,\qquad \omega_n=\frac{\langle t^{2n}\rangle}{2n+1}.$$

This is a parabola in $\kappa$, and its minimum lies at

$$\kappa=\frac{\sum_{n\ge1}\omega_nK_n}{\sum_{n\ge1}\omega_n},\qquad \alpha=\frac1\beta\left(\frac1\kappa-1\right). \tag{12}$$

With all weights positive, $\kappa$ lies strictly between the limits of the $K_n$, which proves $1/2<\alpha<1$. For small $\beta$ we have $K_n=1-\beta n/(n+1)+O(\beta^2)$, so $\alpha$ tends to

$$\alpha_0=1-\frac{\sum_{n\ge1}\omega_n/(n+1)}{\sum_{n\ge1}\omega_n} . \tag{13}$$

The weights follow from the radial distributions. The mean of $(r/A)^{2n}$ is $1/(2n+1)$ for a position uniform in radius and $3/(2n+3)$ for a position uniform in volume, and $\langle t^{2n}\rangle$ is the product of two such means. For one position of each kind, with $\nu=2n+1$,

$$\omega_n=\frac32\left[\frac1{\nu^2}-\frac1{\nu(\nu+2)}\right],\qquad \frac{\omega_n}{n+1}=3\left[\frac1{\nu^2}-\frac2{\nu(\nu+1)}+\frac1{\nu(\nu+2)}\right].$$

Over $\nu=3,5,7,\dots$ the terms $1/\nu^2$, $1/[\nu(\nu+1)]$ and $1/[\nu(\nu+2)]$ sum to $\pi^2/8-1$, $\ln2-1/2$ and $1/6$. Equation (13) then becomes

$$\alpha_0=\frac{32\,(3\ln2-2)}{3\pi^2-28}-1 .$$

The table evaluates (13) and (12) for the three combinations. Its last column uses the assumed permittivities of the acetate model below, $\epsilon_{\rm in}$ = 1 and $\epsilon_{\rm out}$ = 4.8, for which $\beta$ = 0.208.

| The two positions | $\omega_n$ | $\alpha_0$ | $\alpha$ from (12) |
|---|---|---|---|
| both uniform in radius | $1/(2n+1)^3$ | 0.566 | 0.563 |
| one of each kind | $3/[(2n+1)^2(2n+3)]$ | 0.580 | 0.577 |
| both uniform in volume | $9/[(2n+1)(2n+3)^2]$ | 0.597 | 0.594 |

The optimum rises down the table as the positions move towards the surface and the higher orders gain weight.

## Route 2: image charges and a maximum principle

This route starts again from the boundary-value problem and uses no multipole expansion.

### The grounded sphere

For $\mathbf r_j\ne0$, equation (4) can be written

$$f(\mathbf r,\mathbf r_j)=\frac{r_j}A\left|\mathbf r-\frac{A^2}{r_j^2}\mathbf r_j\right| .$$

Thus $1/f$ is the potential of a point source at Kelvin's image point, which lies outside the sphere, and it is harmonic inside. For $\mathbf r_j=0$ it is the constant $1/A$. On the surface, (4) reduces to $f=|\mathbf r-\mathbf r_j|$.

Call a function *admissible* if it is continuous, harmonic inside and outside the sphere, smooth up to the surface from each side, and zero at infinity. One admissible function is

$$v(\mathbf r)=\sum_j\frac{q_j}{f(\mathbf r,\mathbf r_j)}\quad(r\le A),\qquad v(\mathbf r)=C(\mathbf r)\quad(r\ge A).$$

The difference $p=C-v$ has the Coulomb singularities of the charges and vanishes on and outside the surface. So $kp/\epsilon_{\rm in}$ is the potential of the charges in a grounded conducting shell.

For admissible $h$ and $g$ define $L(h)=\sum_iq_ih(\mathbf r_i)$ and the Dirichlet integrals

$$D_{\rm in}(h,g)=\int_{r<A}\nabla h\cdot\nabla g\,d^3r=\oint h\,\partial_rg^-\,d\sigma ,$$

$$D_{\rm out}(h,g)=\int_{r>A}\nabla h\cdot\nabla g\,d^3r=-\oint h\,\partial_rg^+\,d\sigma .$$

The surface forms follow from Green's first identity; the superscripts $-$ and $+$ mark the inner and outer side of the surface. Inside, $\nabla^2p=-4\pi\sum_jq_j\delta^3(\mathbf r-\mathbf r_j)$, and $p$ is zero on the surface, so Green's second identity gives

$$\oint h\,\partial_rp^-\,d\sigma=-4\pi L(h). \tag{14}$$

Since $C$ is smooth across the surface, $\partial_rp^-=\partial_rv^+-\partial_rv^-$, and (14) becomes

$$D_{\rm in}(h,v)+D_{\rm out}(h,v)=4\pi L(h). \tag{15}$$

### The maximum principle

Write the true potential as $\phi=kp/\epsilon_{\rm in}+u$. The first term carries all the singularities, so $u$ is admissible, and on the surface it equals $\phi$. The reaction potential is $\phi_R=u-kv/\epsilon_{\rm in}$. As $L(v)=Q^2/A+S$, equation (1) reads

$$\Delta G=-\frac k{2\epsilon_{\rm in}}\left(\frac{Q^2}A+S\right)+\frac12L(u). \tag{16}$$

Continuity of $\epsilon\,\partial_r\phi$ requires

$$k\,\partial_rp^-+\epsilon_{\rm in}\,\partial_ru^-=\epsilon_{\rm out}\,\partial_ru^+ .$$

Multiply this by any admissible $h$, integrate over the surface and use (14). The result is $B(h,u)=L(h)$, with the symmetric, positive definite form

$$B(h,g)=\frac{\epsilon_{\rm in}D_{\rm in}(h,g)+\epsilon_{\rm out}D_{\rm out}(h,g)}{4\pi k}.$$

In particular $B(u,u)=L(u)$, and completing the square gives

$$F[h]\equiv L(h)-\frac12B(h,h)=\frac12L(u)-\frac12B(h-u,h-u). \tag{17}$$

The unknown term $L(u)/2$ in (16) is therefore the maximum of $F$. Putting $F[h]$ in its place gives a lower bound on $\Delta G$ for every admissible $h$.

### A trial function with two amplitudes

Let $v_0$ be $1/A$ inside and $1/r$ outside, and split $v=Qv_0+w$. Because $f(0,\mathbf r_j)=A$, we have $w(0)=0$, and the mean-value theorem then makes the surface mean of $w$ zero. The definitions give $L(v_0)=Q/A$ and $L(w)=S$. If $w$ vanishes identically, then $S=0$ and the terms in $w$ below drop out; we take $w\ne0$.

The two parts do not couple. The integral $D_{\rm in}(w,v_0)$ is zero because $v_0$ is constant inside, and $D_{\rm out}(w,v_0)=A^{-2}\oint w\,d\sigma$ is zero because $w$ has zero mean. For $v_0$ itself, $D_{\rm in}(v_0,v_0)=0$ and $D_{\rm out}(v_0,v_0)=4\pi/A$.

Abbreviate $W_{\rm in}=D_{\rm in}(w,w)$ and $W_{\rm out}=D_{\rm out}(w,w)$. Equation (15) with $h=w$ fixes their sum, and we give their ratio a name:

$$W_{\rm in}+W_{\rm out}=4\pi S,\qquad \alpha_*=\frac{W_{\rm in}}{W_{\rm out}} . \tag{18}$$

It follows that $W_{\rm out}=4\pi S/(1+\alpha_*)$ and $W_{\rm in}=4\pi S\alpha_*/(1+\alpha_*)$. For the trial function $h=a_0v_0+a_1w$ we obtain

$$F=a_0\frac QA+a_1S-\frac{\epsilon_{\rm out}}{2k}\left(\frac{a_0^2}A+a_1^2\,S\,\frac{1+\alpha_*\beta}{1+\alpha_*}\right).$$

Setting both derivatives to zero gives

$$a_0=\frac{kQ}{\epsilon_{\rm out}},\qquad a_1=\frac k{\epsilon_{\rm out}}\,\frac{1+\alpha_*}{1+\alpha_*\beta},\qquad F_{\max}=\frac k{2\epsilon_{\rm out}}\left(\frac{Q^2}A+S\,\frac{1+\alpha_*}{1+\alpha_*\beta}\right).$$

Now put $F_{\max}$ in place of $L(u)/2$ in (16). The coefficient of $Q^2/A$ is $-\Lambda$, and the coefficient of $S$ is

$$-\frac k{2\epsilon_{\rm in}}\left[1-\frac{\beta(1+\alpha_*)}{1+\alpha_*\beta}\right]=-\frac k{2\epsilon_{\rm in}}\,\frac{1-\beta}{1+\alpha_*\beta}=-\frac\Lambda{1+\alpha_*\beta}.$$

This is (5) with $\alpha=\alpha_*$, which completes the second derivation of (2). By (17) it comes with the inequality $\Delta G_{\alpha_*}\le\Delta G$.

### Value and range of the ratio

Equation (4) gives $f(A^2\mathbf r/r^2,\mathbf r_j)=(A/r)\,|\mathbf r-\mathbf r_j|$. The outer and inner parts of $w$ are therefore related by inversion: $w(\mathbf r)=(A/r)\,w(A^2\mathbf r/r^2)$ for $r\ge A$. Differentiating at the surface gives $\partial_rw^+=-w/A-\partial_rw^-$. Multiplying by $-w$ and integrating,

$$W_{\rm out}=W_{\rm in}+4\pi M,\qquad M=\frac1{4\pi A}\oint\left(C-\frac QA\right)^2d\sigma . \tag{19}$$

Together with (18), this reduces $\alpha_*$ to one surface integral of the known Coulomb sum:

$$\alpha_*=\frac{S-M}{S+M}. \tag{20}$$

As $M$ is positive, $\alpha_*<1$.

For the lower limit, let $\mu(r)$ be the mean of $w^2$ over the sphere of radius $r\le A$, so that $\mu(0)=0$ and $M=A\mu(A)$. Since $\nabla^2w^2=2|\nabla w|^2$, the divergence theorem gives

$$4\pi r^2\mu'(r)=2\int_{r'<r}|\nabla w|^2\,d^3r' .$$

The integrand is a sum of squares of harmonic functions and hence subharmonic, so its mean over a ball cannot decrease as the radius grows. The integral is thus at most $(r/A)^3W_{\rm in}$, and $\mu'(r)\le rW_{\rm in}/(2\pi A^3)$. Integrating from 0 to $A$ gives $4\pi M\le W_{\rm in}$. By (19), $W_{\rm out}\le2W_{\rm in}$, and therefore

$$\tfrac12\le\alpha_*<1 ,$$

with equality on the left if $w$ is linear inside the sphere.

## What each route assumes

### Premises of both routes

- **A spherical cavity with a sharp boundary.** Route 1 needs it to separate variables, and Route 2 needs it for the image point and the inversion. The expressions (3) for $f_{ij}$ and $R_i$ rest on this premise.
- **Linear, local, uniform media.** These give the factor $1/2$ in (1), the superposition in (7) and the quadratic form of $F$.
- **Zero ionic strength.** This makes the outer potential harmonic, as required by the radial factors $r^{-n-1}$ in Route 1 and by admissibility in Route 2.
- **Fixed point charges strictly inside the cavity.** This keeps $t_{ij}<1$, the image points outside and every $R_i$ positive.

### Route 1 approximates the response

Route 1 assumes that all multipoles above the monopole share one screening factor. To fix that factor by least squares, it further assumes a distribution of positions. The two positions are drawn independently, so the self terms $i=j$ are not part of the error measure.

The resulting $\alpha$ is independent of the solute's charges. Equation (2) is then a quadratic form in the charges, with each coefficient determined by two positions. Its error obeys (11) but can have either sign: for $1/2<\alpha<1$, the dipole term in (10) raises $\Delta G_\alpha$ above $\Delta G$, while orders with $n/(n+1)>\alpha$ lower it.

### Route 2 approximates the surface potential

Route 2 assumes that the potential on the cavity surface is a constant plus a multiple of the Coulomb sum $C$. It needs no distribution of positions, because the solute's own charges fix $\alpha_*$ through (20). The price of this dependence is that $\alpha_*$ has to be recomputed when the positions or the ratios of the charges change.

The error has a definite sign. By (17) it is $\Delta G_{\alpha_*}-\Delta G=-B(h-u,h-u)/2$, which is of second order in the error of the trial potential.

### How the two constants are related

The part of $w$ of multipole order $n$ varies as $r^n$ inside and as $r^{-n-1}$ outside. By the surface forms of the Dirichlet integrals, it contributes to $W_{\rm in}$ and $W_{\rm out}$ in the ratio $n:(n+1)$, and by (15) the two contributions add up to $4\pi E_n$. Different orders are orthogonal, so

$$\alpha_*=\frac{\sum_{n\ge1}E_n\,n/(2n+1)}{\sum_{n\ge1}E_n\,(n+1)/(2n+1)} . \tag{21}$$

The quantity $n/(n+1)$ that Route 1 replaces is thus the ratio of the inner to the outer Dirichlet integral of one multipole. Both $\alpha_0$ and $\alpha_*$ are weighted means of it: the weights are $\omega_n$ in Route 1 and $E_n(n+1)/(2n+1)$ in Route 2. Since $\Delta G_\alpha$ increases with $\alpha$, the two routes together give

$$\Delta G_{1/2}\le\Delta G_{\alpha_*}\le\Delta G\le\Delta G_1 . \tag{22}$$

## A model acetate ion in a chloroform-like solvent

We represent acetate by four coplanar sites, with the methyl group as one site, in a sphere of assumed radius $A$ = 3.0 Å centred on the carboxyl carbon. The assumed permittivities are 1 inside and 4.8 outside. The charges and coordinates in the table are assumed too, so all the results belong to this model. The last column follows from (3), and $e$ is the elementary charge.

| Site | $q_i/e$ | $x$ (Å) | $y$ (Å) | $R_i$ (Å) |
|---|---|---|---|---|
| methyl group | −0.1 | −1.5 | 0 | 2.25 |
| carboxyl carbon | 0.7 | 0 | 0 | 3.00 |
| two oxygens | −0.8 | 0.6 | ±1.1 | 2.48 |

The net charge is $-e$, and the Born term $-\Lambda Q^2/A$ is -183.32 kJ/mol. The pair sum in (5) gives $AS/e^2$ = 0.1199. The dipole, quadrupole and octupole terms make up 60.8 %, 29.2 % and 9.2 % of $S$.

The surface integral (19) gives $AM/e^2$ = 0.03299, so (20) yields $\alpha_*$ = 0.5686. The multipole expression (21) yields 0.5686 as well.

For comparison we sum the series (7) through $n=20$. With $|P_n|\le1$ and $K_n\le1$, a geometric series in the largest $t_{ij}$ bounds the omitted terms by 3.2 × 10⁻¹⁰ kJ/mol.

| Treatment | $\alpha$ | Energy (kJ/mol) | Difference from series (kJ/mol) |
|---|---|---|---|
| generalised Born form | 0 | -205.30 | -2.343 |
| lower end of (22) | 1/2 | -203.23 | -0.269 |
| Route 2 | 0.569 | -202.98 | -0.014 |
| Kirkwood series | – | -202.96 | 0 |
| Route 1, one position of each kind | 0.577 | -202.94 | 0.018 |
| upper end of (22) | 1 | -201.51 | 1.448 |

The energies follow the order (22). The four values with $1/2\le\alpha\le1$ lie within the bound (11), which is 1.72 kJ/mol here. The generalised Born form sets every Kirkwood factor to 1 and falls below the series by more than that bound. The Route 2 energy lies below the series and the Route 1 energy above it, so the lower-bound property of $\alpha_*$ does not carry over to a constant chosen by least squares.